# Current Through Two Opposed Schottky Contacts on a Wire, part 2

A uniform p-type wire joins metal contacts 1 and 2, and we want its steady hole current $I$ when the contacts differ. Potentials are electrochemical potentials of the holes (charge $+q$) divided by $q$. $V=V_1+V_2$ is the voltage of metal 2 relative to metal 1, $V_1$ that of the wire relative to metal 1, and $V_2$ that of metal 2 relative to the wire. Positive $I$ carries holes from metal 2 to metal 1. Small letters $v,v_1,v_2$ are voltages divided by $V_T=k_BT/q$.

A hole at the Fermi level of metal $j$ needs the energy $q\phi_j$ to reach the barrier top, with $\phi_j$ in volts. With contact area $S_j$ and Richardson constant $A^*$, the saturation currents are

$$I_j=S_jA^*T^2e^{-\phi_j/V_T}.$$

The ideal model assumes barriers independent of bias, negligible wire resistance and separate depletion layers. Metal $j$ emits $I_j$ into the wire. The wire emits $I_1e^{v_1}$ into metal 1 and $I_2e^{-v_2}$ into metal 2. The diode laws are therefore

$$I=I_1(e^{v_1}-1),\qquad I=I_2(1-e^{-v_2}).$$

Together they give

$$e^v=\frac{1+I/I_1}{1-I/I_2},$$

$$\boxed{I=\frac{I_1I_2\,(e^v-1)}{I_2+I_1e^v}}$$

so $-I_1<I<I_2$, with these bounds as plateaus. The zero-bias resistance is $V_T/I_1+V_T/I_2$. For identical contacts, $I_1=I_2=I_s$, the current is $I=I_s\tanh(v/2)$, and the forward contact never takes more than $V_T\ln2$.

The example is a silicon wire, 200 nm in diameter, with platinum silicide contacts at 200 K. Here $V_T=17.235$ mV, $\phi_1=0.25$ V and each contact area is $3.1416\times10^{-10}\ \mathrm{cm^2}$. The light and heavy holes have rough masses $m$ of 0.16 and 0.49 electron masses, whose sum gives $A^*=78.1\ \mathrm{A\,cm^{-2}\,K^{-2}}$.

### The unequal case is a shifted tanh

The picture of emissions used for identical contacts also works here. Equating the two diode laws gives

$$I_1e^{v_1}+I_2e^{-v_2}=I_1+I_2 .$$

The total emission of the wire is fixed, whatever the bias. The bias decides how it is shared. The ratio of the part going to metal 1 to the part going to metal 2 is

$$\frac{I_1e^{v_1}}{I_2e^{-v_2}}=\frac{I_1}{I_2}e^{v}=e^{v-v_0},\qquad v_0=\ln\frac{I_2}{I_1}.$$

The fraction going to metal 1 is therefore $e^{u}/(1+e^{u})$ with $u=v-v_0$. Multiplying above and below by $e^{-u/2}$ shows that

$$\frac{e^u}{1+e^u}=\frac{e^{u/2}}{e^{u/2}+e^{-u/2}}=\frac12\left(1+\tanh\frac u2\right).$$

The net current into metal 1 is this share of $I_1+I_2$, less the $I_1$ that metal 1 sends back:

$$I=\frac{I_2-I_1}2+\frac{I_1+I_2}2\tanh\frac{v-v_0}2 .$$

So the curve is still a tanh, now with the height $(I_1+I_2)/2$ in place of $I_s$. Unequal contacts shift it by $V_0=V_Tv_0$ along the voltage axis and by $(I_2-I_1)/2$ along the current axis. Since tanh is odd, the curve is symmetric about the shifted point: for any voltage $d$,

$$I(V_0+d)+I(V_0-d)=I_2-I_1 .$$

At that point the wire emits equally into both metals. The slope is

$$\frac{dI}{dV}=\frac{I_1+I_2}{4V_T}\,\frac1{\cosh^2[(v-v_0)/2]},$$

which is greatest at $V_0$, not at zero bias. At $v=0$ one has $4\cosh^2(v_0/2)=(e^{v_0/2}+e^{-v_0/2})^2=(I_1+I_2)^2/(I_1I_2)$. The slope there is $I_1I_2/[(I_1+I_2)V_T]$, the inverse of the series resistance found above.

If the two contacts have equal areas and equal $A^*$, then $I_2/I_1=e^{(\phi_1-\phi_2)/V_T}$ and

$$V_0=\phi_1-\phi_2 .$$

As long as the barriers do not move with bias, the bias of steepest slope then equals the difference of the barriers. If the areas differ, the term $V_T\ln(S_2/S_1)$ is added.

### Division of the voltage

From the first diode law, $V_1=V_T\ln(1+I/I_1)$. Since $I<I_2$,

$$V_1<V_T\ln\left(1+\frac{I_2}{I_1}\right),$$

and $V_1$ approaches this bound for large positive $V$. The reverse contact takes the rest. For $I_1=I_2$ the bound is the earlier $V_T\ln2$. For negative $V$ the contacts exchange roles, and $|V_2|$ stays below $V_T\ln(1+I_1/I_2)$.

### Numbers for the unequal wire

Keep contact 1 at 0.25 V and raise the barrier of contact 2 to 0.27 V, to stand for a small spread between contacts. The ratio of the saturation currents is $e^{0.02/0.017235}=3.19$, so $I_1=492.28$ pA and $I_2=154.25$ pA. At $V=0.05$ V, $e^v=18.19$ and

$$I=\frac{492.28\times154.25\times17.19}{154.25+492.28\times18.19}\ \mathrm{pA}\approx143\ \mathrm{pA}.$$

At $-0.05$ V the current is $-396$ pA. At $\pm0.10$ V the currents are 153.6 and $-486.1$ pA, close to the plateaus $I_2$ and $-I_1$. Barriers that differ by only 20 mV make the wire rectify by a factor of about three at this temperature.

The symmetry point lies at $V_0=-20$ mV, where the current is $(154.25-492.28)/2\approx-169$ pA and the slope is 9.38 nS. At zero bias the resistance is

$$\frac{17.235\ \mathrm{mV}}{492.28\ \mathrm{pA}}+\frac{17.235\ \mathrm{mV}}{154.25\ \mathrm{pA}}\approx35.0+111.7\approx147\ \mathrm{M\Omega},$$

a slope of 6.8 nS. At $V=0.10$ V the forward contact takes 4.68 mV and the reverse contact 95.32 mV. The bound on $V_1$ is 4.70 mV.

As a test of the algebra and of the Boltzmann form, the wire potential was found numerically by equating the net Fermi-Dirac fluxes at the two contacts, each integrated over wavevector. This was done at $\pm5$, $\pm30$, $\pm100$ and $\pm300$ mV, for the unequal pair and for the identical one. The currents agree with the closed forms to a relative $2.5\times10^{-7}$. The further values are in the numerical output below.

### When the barrier moves with bias

The flat plateau rests on a fixed barrier, and the image force breaks that assumption. A hole at distance $x$ from the metal is attracted by its image at distance $2x$ with the force $q^2/[4\pi\varepsilon(2x)^2]$. Integrating from infinity gives the energy $-q^2/(16\pi\varepsilon x)$. With a field $F$ that drives holes into the wire, the energy divided by $q$ is, apart from a constant,

$$W(x)=-\frac{q}{16\pi\varepsilon x}-Fx .$$

Setting $W'=0$ gives $x_m^2=q/(16\pi\varepsilon F)$. Both terms then equal $-Fx_m$, so the top is lowered by

$$\Delta=2Fx_m=\sqrt{\frac{qF}{4\pi\varepsilon}} .$$

The field follows from Poisson's equation. Let $w$ be the rise of the electrostatic potential from the neutral wire towards the contact, and $N$ the acceptor density, taken as fully ionized. Holes thin out as $e^{-w/V_T}$, so $w''=(qN/\varepsilon)(1-e^{-w/V_T})$. Multiplying by $2w'$ and integrating from the neutral wire, where $w=w'=0$,

$$F^2=\frac{2qN}{\varepsilon}\left[w-V_T\left(1-e^{-w/V_T}\right)\right].$$

For $N=10^{16}\ \mathrm{cm^{-3}}$ and relative permittivity 11.7, the Fermi level of the neutral wire lies 0.110 eV from the valence band edge. This uses an acceptor depth of 45 meV and the density of states $N_v=5.6\times10^{18}\ \mathrm{cm^{-3}}$ of the two rough masses. The literature value for silicon at 200 K is nearer $1.4\times10^{19}\ \mathrm{cm^{-3}}$, which would give 0.126 eV, lower both hills by 16 mV and change the factor 1.53 found below to 1.56. The hill seen from the wire is lower than the barrier by this amount, so contact 2 has $w=0.270-0.110=0.160$ V at zero bias. This gives $F\approx0.021$ MV/cm and $\Delta\approx16.1$ mV. At $V_2=0.5$ V the field is 0.045 MV/cm and $\Delta\approx23.4$ mV. The zero-bias lowering is already contained in the effective barrier, so the change of 7.3 mV is what counts. It multiplies the plateau by $e^{7.3/17.2}\approx1.53$. Strictly, 0.270 V is the barrier after lowering, so the bending that sets the field is about 16 mV larger than the 0.160 V used here. Including this changes the factor only to about 1.51.

### The other neglected effects

*Tunnelling* near the barrier top was estimated by treating the top as a parabola. From $W''(x_m)=-2F/x_m$ its frequency is $\omega=\sqrt{2qF/(mx_m)}$. I take as input the known transmission $1/(1+e^{-2\pi E/\hbar\omega})$ at energy $E$ above the top. With $u=E/k_BT$ and $\beta=\hbar\omega/(2\pi k_BT)<1$, the thermal average relative to classical emission is the standard integral

$$\int_{-\infty}^{\infty}\frac{e^{-u}}{1+e^{-u/\beta}}\,du=\frac{\pi\beta}{\sin\pi\beta}.$$
 Again only the change from zero bias counts. The real top is not symmetric, and the parabola somewhat overstates the effect: a semiclassical (WKB) transmission of the form $1/(1+e^{2\theta})$, where $\theta=\int\kappa\,dx$ runs between the turning points of the full image-force barrier and $\kappa$ is the decay constant, gives about +1 % and +6 % in place of the two tunnelling entries below. The cruder choice $e^{-2\theta}$ below the top and 1 above it fails near the top and would give +3 % and +13 %.

*Scattering in the depletion layer* slows the supply of holes. Near the top $W\approx-Fx$, and the flux towards the metal is $\Gamma=De^{-W/V_T}\,d(pe^{W/V_T})/dx$, with $D=\mu V_T$. Dividing by $De^{-W/V_T}$ and integrating over $x$ uses $\int_0^\infty e^{-Fx/V_T}dx=V_T/F$ and gives $\Gamma=\mu F(p_w-p_m)$. Here $p_m$ is the density at the top and $p_w$ its value in equilibrium with the wire. Emission gives $\Gamma=v_R(p_m-p_0)$, where $p_0$ is the density in equilibrium with the metal and $v_R$ the emission velocity. Eliminating $p_m$ shows that the current is the ideal one times $1/(1+v_R/\mu F)$. I use the low-field mobility, although $\mu F$ then exceeds $10^7$ cm/s, roughly the speed at which the drift of holes saturates. Within this formula the loss is therefore underestimated: with the drift speed capped at $10^7$ cm/s, the scattering entries below would both be about −26 %.

The emission velocity used is $v_R=A^*T^2/(qN_v)=3.5\times10^6$ cm/s. The scattering entries show only the order of the effect. Rounding the top by the image force would change them to about −17 % and −11 %, and a smooth approach to the saturated speed to about −33 % and −31 %. More seriously, the mobility implies a mean free path of 20 to 30 nm, longer than the 4 to 8 nm of $V_T/F$ over which the hill drops by one thermal voltage. A drift-diffusion description is not reliable on that scale.

The current of the unequal wire was solved again with these effects. The changes are relative to the ideal current at the same voltage:

| Effect | 0.1 V | 0.5 V |
|---|---|---|
| Image force | +14 % | +53 % |
| Tunnelling | +2 % | +8 % |
| Scattering | −13 % | −8 % |
| Wire resistance | below 0.01 % | below 0.01 % |
| All together | +1 % | +52 % |

The small total at 0.1 V is a cancellation of two larger terms, not a sign that the model is accurate to 1 %. It also depends on a convention: image force and tunnelling are counted as changes from zero bias, while scattering is counted in full. If the zero-bias scattering loss is absorbed into the saturation currents as well, the scattering entries become +4 % and +9 % and the totals about +20 % and +80 %. The ratio of the currents at the two voltages is the same in either convention. At 0.5 V the cancellation is gone, and the table gives roughly 230 pA instead of the ideal 154 pA. With the drift speed capped as above, the current would be nearer 190 pA at 0.5 V and 130 pA at 0.1 V. In both estimates it rises by roughly 45 to 50 % between these voltages, where the ideal law is almost flat.

Resistance is harmless here because the wire has 0.48 MΩ, over which $I_2$ drops 0.07 mV. If it matters, $IR$ is added to the voltage:

$$V=V_T\ln\frac{1+I/I_1}{1-I/I_2}+IR .$$

This is still explicit for $V$, but no longer for $I$. At 300 K, with barriers and $R$ held fixed, $I_2$ would be 64 nA and the drop 31 mV, more than the thermal voltage of 26 mV. The simple formula would then be poor at low bias, overestimating the current by about 30 % at $+0.05$ V, 70 % at $+0.01$ V and 80 % at $-0.05$ V, although the ideal plateau would not change. This is why the example is cooled.

### Beside a real wire

The barriers are in the rough range of platinum silicide on p-type silicon, and the masses and the mobility of 900 cm²/Vs are rough typical values. The Richardson constant of 78 assumes that every hole reaching the barrier top crosses, and it may be too high for a real contact. At fixed barriers a value of 30 A cm⁻² K⁻² would cut both saturation currents by about 60 % and leave the shape of the ideal curve unchanged. The peak field is far below breakdown, which needs roughly 0.3 MV/cm. The depletion layers at 0.5 V add up to 426 nm, well within the 2 µm length but wider than the wire, so the one-dimensional field is an estimate. It assumes that no field lines leave through the side of the wire. If the contacts are metal planes much wider than the wire, solving Poisson's equation numerically in axial symmetry lowers the image-force factor at $V_2=0.5$ V from 1.53 to about 1.4 for a wire in vacuum, and to about 1.2 for a wire embedded in an oxide of relative permittivity 3.9. The rise of the plateau given in the table is then too large. In the oxide the depleted region at contact 2 also stretches to about 0.9 µm, and the hole density on the axis stays about a quarter or more below its neutral value along the whole wire, so the assumption of separate depletion layers becomes marginal.

The assumption most at risk is the neutral wire itself. Its acceptors amount to $Nd/4=5\times10^{10}\ \mathrm{cm^{-2}}$ of surface, where $d$ is the diameter. A poorly passivated surface can hold that much positive charge. The wire would then be empty of holes, and two separate diodes would no longer describe it. In a Schottky transistor a gate changes the barriers as well. The formula can then be used at fixed gate voltage, provided the voltage between the contacts does not itself change $I_1$ and $I_2$ appreciably.

## Values computed for the example and the checks

```
temperature 200 K, thermal voltage 17.235 mV
hole barriers 1, 2: 0.25, 0.27 eV
wire diameter 200 nm, length 2000 nm
contact area 3.1416e-10 cm2
doping 1.0e+16 cm^-3, mobility 900 cm2/Vs
hole masses 0.16, 0.49 electron masses
relative permittivity 11.7, acceptor depth 45 meV
Richardson constant 78.11 A/(cm2 K2)
saturation currents I1, I2: 492.28, 154.25 pA
ratio I1/I2: 3.1914
flux integral vs Richardson, relative difference 1.3e-07
flux balance vs closed forms, worst relative difference 2.5e-07
V (V) | v | I unequal (pA) | I identical, both barrier 1 (pA)
 -0.10 | -5.8023 |  -486.10 |  -489.31
 -0.05 | -2.9011 |  -395.80 |  -440.98
 -0.02 | -1.1605 |  -169.01 |  -257.38
  0.00 |  0.0000 |     0.00 |     0.00
  0.02 |  1.1605 |    96.45 |   257.38
  0.05 |  2.9011 |   143.31 |   440.98
  0.10 |  5.8023 |   153.64 |   489.31
symmetry point V0 -20.00 mV, current there -169.01 pA
largest slope 9.378 nS
zero-bias resistance 146.74 Mohm
at 0.05 V: V1 4.403 mV, V2 45.597 mV
at 0.10 V: V1 4.681 mV, V2 95.319 mV
upper limit of V1 4.698 mV
Neglected effects, change of current:
at 0.1 V ideal current 153.64 pA
  image: +13.51 %
  tunnel: +1.77 %
  diffusion: -12.58 %
  resistance: -0.00 %
  all together: +0.90 %, current 155.03 pA
at 0.5 V ideal current 154.25 pA
  image: +52.65 %
  tunnel: +8.37 %
  diffusion: -8.07 %
  resistance: +0.00 %
  all together: +51.88 %, current 234.27 pA
band bending at zero bias 1, 2: 0.1396, 0.1596 V
ionised acceptor fraction 0.918
degeneracy ratio p/Nv 1.65e-03
wire resistance 0.481 Mohm, drop I2*R 0.074 mV
peak field at contact 2, V2 = 0.5 V: 0.0446 MV/cm
sum of depletion widths, V2 = 0.5 V: 426 nm
surface charge that empties the wire 5.0e+10 cm^-2
I2 at 300 K 64.32 nA, drop with same R 30.9 mV
thermal voltage at 300 K 25.85 mV
```
